Oxygen pressure, holes and cation vacancies in a Cu₂O-type oxide

**The system and its data**

An oxide M₂O, with M a monovalent cation, is held at T = 1073 K in oxygen gas of pressure P until crystal and gas are in equilibrium. P stays within the range where M₂O is the stable phase. The oxide is short of cations: its main defects are cation vacancies, either neutral (Vˣ) or carrying one negative charge relative to the perfect lattice (V′). Square brackets denote densities per unit volume; p and n are the densities of holes and electrons.

Take these values, chosen as a rough model of Cu₂O:

- thermal energy kT = 0.09246 eV
- cation site density Ns = 5.138×10²² cm⁻³
- effective valence-band density of states Nv = 7.889×10¹⁹ cm⁻³
- intrinsic carrier density ni = 1.178×10¹⁶ cm⁻³ (gap 1.70 eV)
- formation free energy of a neutral vacancy g = 1.30 eV at Pref = 10⁻³ Torr, without its configurational and spin entropy
- acceptor level EA = 0.30 eV above the valence-band edge
- spin degeneracy g₀ = 2 for Vˣ, which binds one hole, and 1 for V′
- relative permittivity 7.5

Unless a part says otherwise, the gas is ideal, the defects are dilute and do not interact, and the carriers are non-degenerate.

**(a) How many O₂ molecules are consumed when one neutral cation vacancy forms?**

*Answer.* Let one oxygen atom from the gas join the crystal on a new oxygen site. The lattice has two cation sites for every oxygen site, so two cation sites appear as well. No cations arrive to fill them, and both are vacant:

½ O₂ = O_O + 2 Vˣ

Here O_O is an oxide ion on its normal site. The crystal stays neutral. The new oxide ion has taken two electrons from the valence band, and the two holes left behind are bound, one at each vacancy. Dividing by two gives the reaction for one vacancy:

¼ O₂ = ½ O_O + Vˣ

One vacancy therefore consumes a quarter of an O₂ molecule. The number comes from the 2:1 ratio of sites. In an oxide MO, one new oxygen site would bring a single vacancy, and the coefficient would be ½.

**(b) Find how [Vˣ] depends on P, and evaluate the constant.**

*Answer.* At fixed temperature the chemical potential of a gas obeys dμ = (volume per molecule) dP. For an ideal gas the volume per molecule is kT/P, so integration from Pref gives

μ(O₂) = μref + kT ln(P/Pref)

For the vacancies, N₀ of them can be placed on N sites in N!/[N₀!(N − N₀)!] ways, each with g₀^N₀ spin arrangements. Let gv be the free energy of one vacancy without this entropy. Then

G = N₀ gv − kT ln{ g₀^N₀ N!/[N₀!(N − N₀)!] }

Stirling's formula gives d ln N₀!/dN₀ = ln N₀ and d ln (N − N₀)!/dN₀ = −ln(N − N₀). Hence

μ(Vˣ) = dG/dN₀ = gv + kT ln{ N₀/[g₀(N − N₀)] } ≈ gv + kT ln([Vˣ]/(g₀Ns))

The last step uses N₀ ≪ N. The new sites made by the reaction also change N, but this alters the free energy per vacancy formed only by terms of order kT N₀/N, which are dropped for the same reason.

In equilibrium the reaction of part (a) costs no free energy:

½ μ(O_O) + μ(Vˣ) − ¼ μ(O₂) = 0

The constant terms combine into g = gv + ½ μ(O_O) − ¼ μref, which is the given formation free energy. This leaves

g + kT ln([Vˣ]/(g₀Ns)) − ¼ kT ln(P/Pref) = 0

Solving for the density,

[Vˣ] = g₀Ns exp(−g/kT) (P/Pref)^(1/4) = K₁ P^(1/4)

K₁ = g₀Ns exp(−g/kT)/Pref^(1/4)

The neutral vacancy density varies as P^(1/4). Charge neutrality was not used, so dopants and electrons leave this result unchanged as long as the defects are dilute and do not interact.

Numerically, exp(−1.30/0.09246) = 7.83×10⁻⁷ and (10⁻³)^(1/4) = 0.1778, so

K₁ = 2 × 5.138×10²² × 7.83×10⁻⁷/0.1778 = 4.53×10¹⁷ cm⁻³ Torr^(−1/4)

**(c) Vacancies ionise by Vˣ = V′ + h, where h is a free hole. Assume that the holes are balanced by V′ alone. Find how p depends on P.**

*Answer.* Measure energies from the valence-band edge. Non-degenerate holes satisfy p = Nv exp(−EF/kT), with EF the Fermi level. Removing an electron changes the free energy by −EF, so a hole has chemical potential

μ(h) = −EF = kT ln(p/Nv)

Ionisation lifts an electron from the valence band to the vacancy level, which costs EA. The charged vacancy has degeneracy 1, so

μ(V′) = gv + EA + kT ln([V′]/Ns)

Set μ(Vˣ) = μ(V′) + μ(h). The terms gv and kT ln Ns cancel:

kT ln([Vˣ]/g₀) = EA + kT ln[V′] + kT ln(p/Nv)

Dividing by kT, taking the exponential and rearranging gives

[V′] p/[Vˣ] = K₂, with K₂ = (Nv/g₀) exp(−EA/kT)

Inserting [Vˣ] from part (b),

[V′] p = K₁K₂ P^(1/4)

Neutrality now reads p = [V′], so the left side is p²:

p = [V′] = (K₁K₂)^(1/2) P^(1/8)

The gas fixes the product of two densities, neutrality makes them equal, and the square root halves the exponent. Nothing here requires complete ionisation, because neutral vacancies carry no charge and do not enter the neutrality condition.

A count that does not use mass action supports both exponents. Take a closed box with 10⁶ cation sites, 10⁶ hole states and Ng gas molecules. Weight each state by its number of arrangements, by 6×10⁻⁶ per neutral vacancy, by 4×10⁻⁹ per ionised vacancy with its hole, and by 1/Ng!. Each vacancy removes a quarter of a molecule from the gas. Summing over all whole-molecule states, with the initial gas raised from 10⁴ to 10⁸ molecules, gives exponents of 0.2499 for neutral vacancies and 0.1250 for holes.

**(d) Evaluate p at 10⁻³ Torr. By what factors do p and [Vˣ] change between 10⁻⁵ and 10⁻¹ Torr?**

*Answer.* With exp(−0.30/0.09246) = 0.0390,

K₂ = ½ × 7.889×10¹⁹ × 0.0390 = 1.54×10¹⁸ cm⁻³

(K₁K₂)^(1/2) = (4.53×10¹⁷ × 1.54×10¹⁸)^(1/2) = 8.34×10¹⁷ in these units

p = 8.34×10¹⁷ × (10⁻³)^(1/8) = 8.34×10¹⁷ × 0.422 = 3.52×10¹⁷ cm⁻³

Over four decades of pressure, [Vˣ] rises by 10^(4/4) = 10 and p by 10^(4/8) = 3.16.

A numerical solution for the Fermi level, with Fermi–Dirac statistics, electrons and a finite number of sites, gives the following densities in cm⁻³:

| P (Torr) | p, formula | p, full | [Vˣ], full |
|---|---|---|---|
| 10⁻⁵ | 1.979×10¹⁷ | 1.981×10¹⁷ | 2.55×10¹⁶ |
| 10⁻³ | 3.519×10¹⁷ | 3.518×10¹⁷ | 8.05×10¹⁶ |
| 10⁻¹ | 6.257×10¹⁷ | 6.249×10¹⁷ | 2.55×10¹⁷ |

The mean exponents over the range are 0.1247 for holes and 0.2500 for neutral vacancies. Electrons raise p by 0.18 % at 10⁻⁵ Torr relative to the formula. Degeneracy lowers it by 0.08 % at 10⁻³ Torr relative to Boltzmann statistics. Together they make the hole curve very slightly flatter. At most about 2 cation sites in 10⁵ are vacant, so the dilute limit is safe as far as site filling is concerned.

**(e) The deviation from stoichiometry is set by the total vacancy density N = [Vˣ] + [V′]. Does it follow the hole law?**

*Answer.* Write the local exponent as d ln N/d ln P. Since dN = d[Vˣ] + d[V′], and each term is its density times its own exponent times d ln P,

d ln N/d ln P = (¼[Vˣ] + ⅛[V′])/([Vˣ] + [V′])

At 10⁻³ Torr, [Vˣ] = 0.805×10¹⁷ and [V′] = 3.514×10¹⁷ cm⁻³, so the exponent is (0.201 + 0.439)/4.319 = 0.148. Weighing the crystal and measuring its holes would therefore give different exponents, although one set of defects is responsible for both.

The two kinds of vacancy are equally dense when K₁P^(1/4) = (K₁K₂)^(1/2)P^(1/8). Dividing by K₁P^(1/8) gives P^(1/8) = (K₂/K₁)^(1/2), hence

P = (K₂/K₁)⁴ = 133 Torr

The ratio [Vˣ]/[V′] = (P/133 Torr)^(1/8) changes so slowly that, with electrons neglected, N would approach the 1/8 law only many decades below this pressure. At 10⁻⁵ Torr its exponent is still about 0.14. In this model the limit is never reached, even if the oxide is assumed to stay stable at any low pressure, because thermally excited electrons, treated in part (f), then raise the exponent of [V′] towards 1/4. Real Cu₂O at 1073 K is reduced to copper metal before that, at a pressure of the order of 10⁻⁶ Torr. If the ideal law continued to hold many decades above the crossing, N would approach the 1/4 law there, while p kept its exponent of 1/8. With the inputs used here this upper regime lies beyond the stability range, since CuO becomes the stable phase at 1073 K at a pressure of the order of 1 Torr. This conclusion belongs to the inputs and not to the material. The crossing pressure varies as exp[4(g − EA)/kT], a factor of about 76 for each 0.1 eV. With g = 1.20 eV it lies near 2 Torr, and with g = 1.10 eV near 0.02 Torr, inside the range where Cu₂O is stable. The model therefore does not settle which kind of vacancy dominates in real Cu₂O.

**(f) Now include thermally excited electrons. What happens when they dominate the negative charge?**

*Answer.* Neutrality becomes p = [V′] + n, with n = ni²/p and [V′] = K₁K₂P^(1/4)/p. Multiplying by p,

p² = ni² + K₁K₂P^(1/4)

Differentiate with respect to ln P. The left side gives 2p² times the exponent, and the right side gives ¼K₁K₂P^(1/4) = ¼(p² − ni²). Therefore

d ln p/d ln P = ⅛ (1 − ni²/p²)

For p ≫ ni the 1/8 law returns. When p approaches ni, the hole density stops responding to the gas, and [V′] = K₁K₂P^(1/4)/ni then varies as P^(1/4), like the neutral vacancies. In the example at 10⁻⁵ Torr, ni²/p² is only 0.0035. If the gap were 1.0 eV with all other inputs unchanged, the exponent at 10⁻³ Torr would fall to 0.039.

**(g) Three further effects can alter the hole exponent: donor impurities, doubly charged oxygen interstitials, and the attraction between charged defects. Find the exponent in each case, taking them one at a time and neglecting electrons.**

*Answer.* Let y = d ln p/d ln P.

*Donors.* A fixed density D of ionised donors changes neutrality to p + D = [V′], so

p(p + D) = K₁K₂P^(1/4)

Differentiating with respect to ln P gives (2p + D) p y = ¼ p(p + D), hence

y = ¼ (p + D)/(2p + D)

This is 1/8 for D ≪ p. For D ≫ p it is 1/4, because the donors then fix [V′] and the square root disappears. With D = 10¹⁷ cm⁻³ at 10⁻³ Torr, p falls to 3.05×10¹⁷ cm⁻³ and the formula gives y = 0.143. The full model of part (d), which includes electrons and Fermi–Dirac statistics, gives 0.142.

*Oxygen interstitials.* The reaction ½ O₂ = O_i″ + 2h gives [O_i″]p² = K₃P^(1/2), with K₃ a constant. Neutrality is p = [V′] + 2[O_i″]. Let f = 2[O_i″]/p be the interstitials' share of the negative charge. The exponent of [V′] is ¼ − y and that of [O_i″] is ½ − 2y, so differentiating the neutrality condition and dividing by p gives

y = (1 − f)(¼ − y) + f(½ − 2y)

Collecting y on the left, y(1 + 1 − f + 2f) = ¼(1 − f) + ½f, and so

y = (1 + f)/[4(2 + f)]

The exponent runs from 1/8 at f = 0 to 1/6 at f = 1. A share of 0.10 gives 0.131.

*Attraction between charges.* Each charge q = ±e gathers a cloud of opposite charge. In mean field, with potentials small compared with kT/e and both V′ and holes free to rearrange, a potential φ induces the charge density −e²(p + [V′])φ/kT = −2e²pφ/kT. Poisson's equation becomes

∇²φ = φ/λ², with λ² = εkT/(2e²p)

where ε is the permittivity of the crystal. Its solution around the charge is φ = q exp(−r/λ)/(4πεr). Subtracting the bare potential q/(4πεr) and letting r → 0 leaves the potential of the cloud at the charge, −q/(4πελ). Building up the charge from zero to q against this proportional potential gives half the product of charge and potential. Each charge is thus lowered in energy by L kT, where

L = e²/(8πελkT)

Both μ(V′) and μ(h) fall by L kT, so the product [V′]p grows by exp(2L). With p₀ the hole density of part (c),

p = p₀ exp(L)

Since λ varies as p^(−1/2), L varies as p^(1/2) and dL/d ln P = ½Ly. Then y = ⅛ + ½Ly, which gives

y = ⅛/(1 − L/2)

At 10⁻³ Torr the self-consistent solution is λ = 6.84 nm and L = 0.152. The hole density becomes 4.1×10¹⁷ cm⁻³, 16 % above p₀, and the exponent becomes 0.135. This is far larger than the electron and degeneracy corrections of part (d).

The estimate is rough. A sphere of radius λ holds on average (4π/3)λ³ × 2p ≈ 1.1 charges, too few for a mean-field cloud to be accurate. The thermal wavelength of a hole, (2/Nv)^(1/3) = 2.9 nm, is also not much smaller than λ. If the charges cannot approach closer than 1 to 2 nm, a nonlinear Poisson–Boltzmann cloud gives L = 0.13 to 0.12 and an exponent of 0.133 to 0.131. The result should be read as a sign and a rough size.

**(h) The crystal equilibrated at 10⁻³ Torr is quenched to 300 K so fast that no vacancy is lost. Find the hole density and its dependence on the annealing pressure.**

*Answer.* The total N = 4.32×10¹⁷ cm⁻³ is frozen, but holes can still be captured. With [V′] = p and [Vˣ] = N − p, the ionisation law is

p²/(N − p) = K₂(300 K)

Keeping the acceptor level and hole mass unchanged, K₂(300 K) = 5.32×10¹³ cm⁻³. As this is much smaller than N, most holes are captured and N − p ≈ N:

p ≈ (K₂N)^(1/2) = (5.32×10¹³ × 4.32×10¹⁷)^(1/2) = 4.8×10¹⁵ cm⁻³

This is about 70 times below the density at the annealing temperature. Since p varies nearly as N^(1/2), its exponent is about half that of N, or 0.148/2 = 0.074. The full calculation for non-interacting defects gives 0.075. Applying the rough screening estimate of part (g) at both temperatures would raise p to about 5.7×10¹⁵ cm⁻³ and the exponent to about 0.08. The 1/8 law must therefore be tested at the annealing temperature. The quenched values also require a donor density far below 4.8×10¹⁵ cm⁻³, because donors take up holes. This is a much stricter demand on purity than at the annealing temperature.

**(i) How far can these results be carried over to real Cu₂O?**

*Answer.* Cu₂O is a p-type oxide, and the model attributes its holes to copper vacancies. The lattice constant behind Ns and the permittivity are close to those of the real crystal. The gap is a rough value for a hot crystal, and g and EA are model inputs whose real values are less certain. Nv describes a single valence band. Further valence bands within a few kT of the edge would also hold holes, the more so if they are heavy. At fixed g and EA they would raise Nv, and p as its square root, but leave the exponent of the ideal law unchanged. Because p varies as exp[−(g + EA)/(2kT)], an error of 0.1 eV in g changes p by a factor of exp(0.1/0.185) ≈ 1.7. In the ideal law it leaves the exponent of p at the annealing temperature unchanged. It does change the exponents of parts (e) and (h): lowering g from 1.30 to 1.10 eV raises the exponent of N at 10⁻³ Torr from 0.148 to 0.175, and that of the quenched hole density from 0.075 to 0.088.

Real samples break the assumptions of purity and of non-interacting defects. For the numbers used here, 10¹⁷ cm⁻³ of donors moves the exponent from 0.125 to 0.142, and the attraction between charges moves it to about 0.135. An interstitial share of 0.10 gives 0.131, comparable with the effect of the attraction within the uncertainty of that estimate. All three act in the same direction, so a measured exponent somewhat above 1/8 does not by itself identify the cause. If conductivity is measured in place of hole density, the exponent carries over only if holes carry nearly all the current and their mobility does not change with oxygen pressure.

The remaining computed values are listed in the numerical output.

Table of computed values

```
temperature 1073 K, kT = 0.09246 eV
gap 1.70 eV, acceptor level 0.30 eV
masses: hole 0.6, electron 1.0 (m_e)
formation free energy 1.30 eV at 1e-03 Torr
neutral-vacancy degeneracy 2, permittivity 7.5
cell edge 0.427 nm, cation sites 5.138e+22 cm^-3
Nv = 7.889e+19 cm^-3, Nc = 1.697e+20 cm^-3
intrinsic density ni = 1.178e+16 cm^-3
O2 molecules used per vacancy = 0.2500
K1 = 4.5272e+17 cm^-3 Torr^(-1/4)
K2 = 1.5379e+18 cm^-3
closed-box exponent, neutral vacancies = 0.24989
closed-box exponent, holes = 0.12502
P = 1e-05 Torr: formula p = 1.9787e+17 cm^-3
  full p = 1.9813e+17, V' = 1.9743e+17 cm^-3
  full Vx = 2.5458e+16 cm^-3, Fermi level = 0.5535 eV
P = 1e-03 Torr: formula p = 3.5186e+17 cm^-3
  full p = 3.5178e+17, V' = 3.5139e+17 cm^-3
  full Vx = 8.0506e+16 cm^-3, Fermi level = 0.5003 eV
P = 1e-01 Torr: formula p = 6.2571e+17 cm^-3
  full p = 6.2494e+17, V' = 6.2472e+17 cm^-3
  full Vx = 2.5458e+17 cm^-3, Fermi level = 0.4471 eV
full-model exponent, holes = 0.12472
full-model exponent, neutral vacancies = 0.25000
hole ratio over range = 3.1542
neutral ratio over range = 9.9999
Vx = V' at P = 133.1 Torr (extrapolated)
total-vacancy exponent at 1e-3 Torr = 0.1483
small-gap test: gap 1.0 eV, exponent 0.0394
electron shift of p at 1e-5 Torr = 0.177 %
degeneracy shift of p at 1e-3 Torr = -0.079 %
vacant site fraction at 0.1 Torr = 1.71e-05
donors 1e+17 cm^-3: p = 3.054e+17 cm^-3
  exponent with donors = 0.1423
interstitial charge share 0.10: exponent 0.1310
screening length = 6.84 nm, L = 0.1518
screened p = 4.095e+17 cm^-3, exponent = 0.1353
frozen vacancies = 4.319e+17 cm^-3
K2 at 300 K = 5.321e+13 cm^-3
quenched p = 4.767e+15 cm^-3, exponent 0.0746
```
